# Argon Knock-Out of Sulfur from MoS2 Compared with Thermal Evaporation

## Question

A 10 nm film of the dielectric LiF is to be deposited on a sheet of MoS$_2$, either by thermal evaporation or by radio-frequency sputtering in argon. Assume that a sulfur atom is displaced when it receives a kinetic energy $E_d=6.9$ eV.

Atomic masses are 39.95 u for Ar, 32.06 u for S, 18.998 u for F and 95.95 u for Mo. The remaining data are rough typical values.

- Evaporation: source temperature 1100 K.
- Sputtering: argon pressure 5 mTorr, electron temperature 3 eV, plasma density $10^{10}$ cm$^{-3}$, film surface electrically floating.
- Lattice lengths: 0.403 nm for cubic LiF, with four formula units per cell, and 0.316 nm for hexagonal MoS$_2$.

Kinetic energies are in eV, and $k$ is Boltzmann's constant.

**(a)** Derive the energy that an argon atom passes to a free sulfur atom at rest in an elastic collision. Find the least argon energy that can deliver $E_d$.

**(b)** Estimate how far this threshold moves if the sulfur atom is in thermal motion at 300 K, and if it is bound during the collision.

**(c)** Argon arrives from above. Which sulfur atom can leave, and in which direction?

**(d)** Find the energy distribution of the evaporated flux, and compare it with the threshold.

**(e)** Find the energy with which argon ions reach the floating surface during sputtering, and compare it with the threshold.

**(f)** State what the comparison says about a real deposition, and what it leaves open.

## Model answers

### (a) The head-on threshold

Let argon have mass $m$, initial velocity $\mathbf v$ and energy $E=\tfrac12mv^2$. Let sulfur have mass $M$ and recoil velocity $\mathbf w$, at an angle $\varphi$ to $\mathbf v$. Momentum conservation gives the final argon velocity

$$\mathbf v'=\mathbf v-\frac{M}{m}\mathbf w .$$

Squaring this and multiplying by $m/2$ gives

$$\tfrac12mv'^2=\tfrac12mv^2-Mvw\cos\varphi+\frac{M^2w^2}{2m}.$$

The collision is elastic, so $\tfrac12mv^2=\tfrac12mv'^2+\tfrac12Mw^2$. Substituting the previous line and cancelling $\tfrac12mv^2$ leaves

$$0=-Mvw\cos\varphi+\frac{M^2w^2}{2m}+\frac{Mw^2}{2}.$$

For a real recoil $w\neq0$, and division by $Mw/2$ gives

$$w\left(1+\frac Mm\right)=2v\cos\varphi,\qquad w=\frac{2m}{m+M}\,v\cos\varphi .$$

The recoil energy $W=\tfrac12Mw^2$ is therefore

$$W=\Lambda E\cos^2\varphi,\qquad \Lambda=\frac{4mM}{(m+M)^2}.$$

The shape of the repulsive potential fixes which $\varphi$ belongs to a given sideways offset, but it does not enter this relation. The transfer is largest at $\varphi=0$, the head-on collision. Setting $W=E_d$ there gives

$$E_{\min}=\frac{E_d}{\Lambda}=E_d\,\frac{(m+M)^2}{4mM}.$$

For argon on sulfur,

$$\Lambda=\frac{4(39.95)(32.06)}{(72.01)^2}=0.988,\qquad
E_{\min}=\frac{6.9}{0.988}=6.98\ \text{eV}.$$

This is $1.12\times10^{-18}$ J. Since $(m+M)^2-(m-M)^2=4mM$, the transfer fraction can also be written

$$\Lambda=1-\left(\frac{m-M}{m+M}\right)^2 .$$

The mass mismatch enters squared, so argon loses only 1.2% of the best possible transfer. For equal masses $E_{\min}=E_d$. For a very light or a very heavy projectile $\Lambda$ tends to zero, and the threshold rises without limit.

Off-axis collisions need more energy. In a computed trajectory with a 30 eV argon atom, an offset of 0.08 nm and an exponential repulsion of range 0.03 nm, sulfur recoiled at 43.0° with 15.85 eV. The formula gives $0.988\times30\times\cos^2 43.0^\circ=15.9$ eV. At that recoil angle the threshold would be $6.98/\cos^2 43.0^\circ=13.1$ eV.

### (b) Thermal motion and binding

**Thermal motion.** Let sulfur have initial velocity $u$ along the argon direction. In a head-on elastic collision each velocity is reversed relative to the centre of mass, which moves at $(mv+Mu)/(m+M)$. The final sulfur velocity is thus

$$w=2\,\frac{mv+Mu}{m+M}-u=\frac{2mv+(M-m)u}{m+M}.$$

Require $w=w_d=\sqrt{2E_d/M}$ and solve for the argon speed:

$$v=\frac{(m+M)w_d+(m-M)u}{2m}
=\frac{m+M}{2m}\,w_d\left[1+\frac{m-M}{m+M}\frac{u}{w_d}\right].$$

The factor before the bracket is the threshold speed for sulfur at rest. The energy goes as the square of the speed, so

$$E=E_{\min}\left[1+\frac{m-M}{m+M}\frac{u}{w_d}\right]^2 .$$

Take sulfur approaching at its classical one-axis rms speed, $u=-\sqrt{kT/M}$. Then $u/w_d=-\sqrt{kT/(2E_d)}$. At 300 K, $kT=0.0259$ eV and this ratio is $-0.043$. The mass factor is $7.89/72.01=0.110$, so

$$E=6.98\,(1-0.110\times0.043)^2=6.92\ \text{eV}.$$

The reduction is about 1%. It is small because the close masses suppress the term linear in $u$. A sulfur atom faster than the rms value lowers the requirement further, so 6.92 eV is a typical shift and not a strict lower limit. A sulfur atom receding at the same speed raises the requirement to 7.05 eV. A vibration near 400 cm$^{-1}$ is not fully classical at 300 K; its quantum rms speed changes 6.92 to 6.91 eV.

**Binding.** The free-atom formula ignores the bond force during the collision. A one-dimensional model can size this effect. Sulfur is held to a fixed support by the Morse potential

$$V(x)=E_d\left(1-e^{-\alpha x}\right)^2,$$

where $x$ is its outward displacement. Expanding for small $x$ gives $V\simeq E_d\alpha^2x^2$. Comparison with $\tfrac12M\omega^2x^2$ gives $\alpha=\omega\sqrt{M/(2E_d)}$. The vibration is taken as roughly 400 cm$^{-1}$, and the argon–sulfur repulsion decays over roughly 0.03 nm.

When argon pushes sulfur outward in this model, the lowest escape energy found is 6.91 eV. That is again about 1% below the free-atom value. Each collision is followed for only 3 ps, so the slowest escapes are missed and the threshold is slightly overstated. A repulsion range of 0.04 nm gives 6.99 eV instead, and 0.05 nm gives 7.15 eV, so both the size and the sign of the shift depend on the rough inputs. The threshold cannot fall below 6.9 eV here, because the support is fixed, sulfur starts at rest in the well, and escape costs the full well depth. The model has no molybdenum motion, no lattice relaxation and no inward impact, so its 1% shift is not an error bar for the crystal.

### (c) Which atom leaves

An atom can leave most directly if its recoil points into free space. Argon from above instead drives an upper sulfur atom into the sheet. The energy $E_{\min}$ is then necessary within the free-collision model, but it does not guarantee a vacancy.

In the 2H form of MoS$_2$, the lower sulfur atom lies directly beneath the upper one. Suppose the upper atom hits it head-on and the molybdenum atoms take no energy. For equal masses part (a) gives $w=v$ and $v'=v-w=0$: the upper atom stops and the lower atom takes all the energy. In this ideal chain a 6.98 eV argon atom still delivers 6.9 eV to the lower sulfur. That atom could leave a suspended sheet, whereas a substrate would obstruct it. The real layer is far from this ideal. The two sulfur atoms are only about 0.31 nm apart, and the upper one moves towards the gap between three molybdenum atoms, each 0.18 nm from its path. In a crude model with purely repulsive forces and free molybdenum atoms in these positions, a 6.98 eV argon atom gives the lower sulfur only about 3 eV, the molybdenum atoms taking about half of the energy. The required argon energy is therefore likely to lie well above 6.98 eV; the model has no bonds and does not fix its value.

For the upper atom to leave upward, its motion must be reversed. As an illustration, let it rebound head-on from one free molybdenum atom of mass $M_{\rm Mo}$. If sulfur arrives with velocity $v_S$, the results of part (a), with the masses renamed, give

$$v_S'=v_S-\frac{M_{\rm Mo}}{M}\,\frac{2M}{M+M_{\rm Mo}}v_S
=\frac{M-M_{\rm Mo}}{M+M_{\rm Mo}}\,v_S .$$

The minus sign of the result shows the reversal. The fraction of energy kept is

$$\left(\frac{95.95-32.06}{95.95+32.06}\right)^2=0.249 .$$

For sulfur to have 6.9 eV just after this rebound, the initial argon energy must be $6.98/0.249=28.0$ eV. This figure counts only the energy lost to molybdenum. Argon is heavier than sulfur, so after a head-on hit it still moves slowly downward and blocks the way back. If all three atoms lie on one line, the returning sulfur strikes the argon again and does not escape. Upward ejection by such a rebound therefore needs a sideways offset. Its cost is not computed here, and 28.0 eV is not a lower bound for it.

### (d) Thermal evaporation

**Translational energy.** In an equilibrium vapour the number of molecules with speeds near $v$ is proportional to $v^2e^{-\mu v^2/2kT}\,dv$, where $\mu$ is the molecular mass. The flux through an opening carries one more factor $v\cos\theta$. The angular integral gives the same constant at every speed, so the flux distribution is proportional to $v^3e^{-\mu v^2/2kT}\,dv$. With $E=\tfrac12\mu v^2$ one has $v^3dv=v^2(v\,dv)\propto E\,dE$. Since $\int_0^\infty E e^{-E/kT}dE=(kT)^2$, the normalized distribution is

$$p(E)=\frac{E}{(kT)^2}e^{-E/kT}.$$

The mean energy is

$$\langle E\rangle=\frac{1}{(kT)^2}\int_0^\infty E^2e^{-E/kT}dE
=\frac{2(kT)^3}{(kT)^2}=2kT .$$

At 1100 K, $kT=0.0948$ eV and $\langle E\rangle=0.190$ eV. The argon threshold is larger by the factor $6.98/0.1896=36.8$. A source whose mean flux energy equalled $E_{\min}$ would need a temperature of about 40,500 K.

**The energetic tail.** A mean does not exclude rare fast molecules. No elastic collision with sulfur at rest can transfer more than the projectile's kinetic energy, so $E_d$ itself is a generous threshold for a vapour molecule of any mass. With $y=E/kT$ and $x=E_d/kT=72.8$, the fraction above it is

$$\int_x^\infty ye^{-y}dy=\left[-(y+1)e^{-y}\right]_x^\infty=(1+x)e^{-x}=1.8\times10^{-30}.$$

**Internal energy.** A LiF molecule also rotates and vibrates. Classically, rotation contributes two quadratic energy terms and vibration two more. Each pair has the distribution $e^{-y}$, while translation in the flux has $ye^{-y}$. Convolution with one exponential gives

$$\int_0^y se^{-s}e^{-(y-s)}ds=\frac{y^2}{2}e^{-y},$$

and convolution with the second gives $y^3e^{-y}/6$. Repeated integration by parts then yields the fraction whose total thermal energy exceeds $E_d$:

$$e^{-x}\left(1+x+\frac{x^2}{2}+\frac{x^3}{6}\right)=1.6\times10^{-27}.$$

Only the order of magnitude of this number is meaningful. The vibrational quantum of LiF exceeds $kT$, and 6.9 eV lies above its bond energy of roughly 6 eV. Quantizing the harmonic vibration gives about $1\times10^{-27}$, while a classical Morse bond restricted to bound molecules gives about $3\times10^{-27}$.

**The whole film.** The MoS$_2$ cell has area $\sqrt3\,a^2/2$ and one upper sulfur atom, hence 11.56 sulfur atoms per nm$^2$. The film supplies

$$\frac{10\times4/(0.403)^3}{11.56}=52.9$$

LiF units per surface sulfur atom. The expected number of arrivals above $E_d$, counting all thermal energy, is $52.9\times1.6\times10^{-27}$, or about $9\times10^{-26}$ per surface sulfur.

**A pessimistic dimer case.** LiF vapour also contains dimers, and condensation releases heat. Let every arrival be a nonlinear Li$_2$F$_2$ molecule. Its mean energy is $2kT$ from translation in the flux, $\tfrac32kT$ from rotation and $6kT$ from its six vibrations, or $9.5kT$ in all. Adding the quadratic terms as before gives $y^{8.5}e^{-y}/\Gamma(9.5)$. Credit each arrival with roughly 3 eV of condensation heat, and give all of this energy to one sulfur atom. The thermal part must then exceed $6.9-3.0=3.9$ eV, which happens for a fraction $7.5\times10^{-10}$ of the dimers. There are $52.9/2$ dimers per surface sulfur, so the estimate is $2\times10^{-8}$ events per sulfur atom. Real condensation heat is shared among many atoms, which makes this assignment severe. The classical harmonic count is also crude here. The dimer splits into two LiF molecules at roughly 2.7 to 3 eV, below the 3.9 eV required. Keeping only dimers with internal energy below about 2.7 eV, or quantizing the six vibrations, each lowers the fraction to $1$–$2\times10^{-10}$. The cluster figures in this paragraph are order-of-magnitude values at best. The number is not an upper bound, because larger clusters carry more internal energy. If every arrival were a trimer, the same count would give about $3\times10^{-5}$ with 3 eV of condensation heat and $8\times10^{-4}$ with 3.5 eV. The estimate treats arrivals one at a time and does not cover droplets thrown from the source.

### (e) Argon ions during sputtering

Argon atoms at a gas temperature of 300 K have a mean flux energy $2kT=0.05$ eV and are as harmless as the vapour. Nor can argon that strikes the LiF target at normal incidence be reflected by a single collision with an atom at rest. For a target atom of mass $M_t$, part (a) gives the forward component of the final argon velocity as

$$v'_\parallel=v\left(1-\frac{2M_t\cos^2\varphi}{m+M_t}\right)\ge v\,\frac{m-M_t}{m+M_t},$$

which is positive because Li and F are both lighter than Ar. Multiple collisions are not excluded by this argument. Atoms sputtered from the target also carry kinetic energy, which is not estimated here. The source treated here is the acceleration of argon ions towards the film.

Write the electron temperature $T_e$ in energy units. Singly charged ions enter the sheath, the space-charge layer at the surface, with the Bohm speed $\sqrt{T_e/m}$. They have therefore gained $T_e/2$ in the region before the sheath. With density $n_s$ at the sheath edge, the ion flux is $n_s\sqrt{T_e/m}$.

Let $\Phi$ be the energy an electron loses in crossing the sheath. Electrons reach the surface if their normal speed exceeds $v_c$, where $\tfrac12m_ev_c^2=\Phi$. For a Maxwellian distribution their flux is

$$n_s\int_{v_c}^{\infty}v\sqrt{\frac{m_e}{2\pi T_e}}\,e^{-m_ev^2/2T_e}dv
=n_s\sqrt{\frac{T_e}{2\pi m_e}}\,e^{-\Phi/T_e}.$$

A floating surface draws no net current, so the two fluxes are equal:

$$e^{-\Phi/T_e}=\sqrt{\frac{2\pi m_e}{m}},\qquad
\Phi=\frac{T_e}{2}\ln\frac{m}{2\pi m_e}=4.68\,T_e .$$

An ion that crosses without collisions arrives with

$$E_i=\Phi+\frac{T_e}{2}=5.18\,T_e=15.5\ \text{eV}.$$

This is 2.2 times $E_{\min}$. At fixed ion mass $E_i$ is proportional to $T_e$, and it would equal $E_{\min}$ at $T_e=6.98/5.18=1.35$ eV. At 15.5 eV the condition $\Lambda E_i\cos^2\varphi\ge E_d$ becomes $\cos^2\varphi\ge6.98/15.5$, so recoils within about 48° of the ion direction receive at least $E_d$. Whether such a recoil ends in ejection depends on the later collisions discussed in part (c).

If collisions and the creation of new ions before the sheath are neglected, the potential drop there lowers the density to $n_s=n_0e^{-1/2}$, where $n_0$ is the plasma density. The ion flux is then $1.6\times10^{15}$ cm$^{-2}$ s$^{-1}$, or 1.4 ions per surface sulfur atom per second. This is an arrival rate, not a vacancy rate. It applies while the sheet is bare; once LiF covers it, ions strike the film first. In a plasma 6 to 20 cm wide at this pressure, the neglected collisions and ionization reduce the flux to roughly 30 to 60% of this value, depending on the width and on the ion free path assumed.

### (f) Reading the comparison

For the stated conditions, evaporation lies far below the knock-out threshold, while sputtering exceeds it even without an applied substrate bias. The threshold permits displacement; the number of vacancies also depends on the offset of each impact, the crystal's response and the direction of escape. Low kinetic energy does not exclude chemical reaction or heating by the source, and it does not ensure that LiF forms a continuous film on the inert surface.

The parameters describe a low-pressure laboratory process, and a real one departs from the model in several ways. Ion collisions in the sheath matter little here: for a charge-exchange area of roughly $5\times10^{-15}$ cm$^2$ the free path is 12.4 mm, against roughly 0.64 mm (five Debye lengths) for the steep part of the sheath, giving a collision probability of 5% there. The gradual outer part of the sheath has no sharp edge. Counting it out to where an ion has gained only $0.1\,T_e$ inside the sheath raises the probability to about 13%, and a more distant edge raises it further. With the lower edge density of a collisional plasma, noted in part (e), the sheath is wider and this 13% becomes 16 to 19%. An ion formed by charge exchange that far out still falls through almost the whole sheath and arrives with 13.7 eV instead of 15.5 eV, well above $E_{\min}$. Holding a conducting surface at a steady voltage below its floating potential adds that voltage difference, in eV, to the energy of a singly charged ion; an insulating surface instead charges until it floats again. The time-varying sheath of a radio-frequency discharge spreads the ion energies and can also raise their mean at a floating surface; the steady model omits both effects. Neutralization of an ion at the surface also releases electronic energy, which lies outside the elastic formula.

The largest departure sized here comes from the fluoride target. Negative fluorine ions formed there are accelerated towards the substrate. For fluorine on sulfur $\Lambda=0.935$, so the head-on threshold is $6.9/0.935=7.38$ eV. If an ion gains 300 eV from a rough, steady target bias of 300 V and loses no energy on the way, the greatest recoil energy is $0.935\times300=280$ eV, about 40 times $E_d$. In a radio-frequency discharge the target voltage swings about its mean, so some ions can gain more than this. Gas collisions and loss of the extra electron during acceleration reduce this energy. Keeping argon ions below 6.98 eV would therefore not by itself make the sputtering process free of knock-out.

The numerical output below lists the main values used in these answers.

## Table of computed values

```
Masses Ar, S, F, Mo: 39.95, 32.06, 18.998, 95.95 u
Assumed sulfur displacement threshold: 6.90 eV
Argon-sulfur maximum transfer fraction: 0.98799
Minimum head-on argon energy: 6.984 eV
Same main result: 1.119e-18 J
Minimum from computed trajectories: 6.984 eV
30 eV Ar: offset 0.03 nm, range 0.02 nm, recoil 25.0 deg, 24.36 eV
30 eV Ar: offset 0.08 nm, range 0.02 nm, recoil 60.9 deg, 6.99 eV
30 eV Ar: offset 0.03 nm, range 0.03 nm, recoil 16.8 deg, 27.17 eV
30 eV Ar: offset 0.08 nm, range 0.03 nm, recoil 43.0 deg, 15.85 eV
Lower S energy after ideal chain at minimum: 6.900 eV
S energy fraction kept on Mo rebound: 0.2491
Illustrative Ar energy with Mo rebound: 28.0 eV
Sulfur temperature for motion estimate: 300 K
Ar minimum for S approaching at rms speed: 6.918 eV
Rough bound-S vibration: 400 cm^-1
Rough Ar-S repulsion length: 0.030 nm
Ar threshold in bound-S Morse model: 6.912 eV
Rough LiF source temperature: 1100 K
Source thermal energy kT: 0.0948 eV
Mean translational energy in vapour flux: 0.1896 eV
Argon minimum / mean vapour energy: 36.8
Source temperature for mean = minimum: 40522 K
T_d / kT: 72.79
Flux fraction with translation above T_d: 1.80e-30
LiF fraction with total thermal energy above T_d: 1.63e-27
Film thickness: 10.0 nm
Rough LiF and MoS2 lattice lengths: 0.403, 0.316 nm
Surface sulfur density: 11.56 nm^-2
LiF units deposited per surface S: 52.9
LiF arrivals above T_d per surface S: 8.63e-26
Rough condensation heat per arriving unit: 3.0 eV
Pessimistic dimer fraction above T_d: 7.48e-10
Pessimistic dimer events per surface S: 1.98e-08
Rough electron temperature: 3.0 eV
Sheath drop / electron temperature: 4.679
Argon ion energy at floating surface: 15.54 eV
Argon ion energy / minimum: 2.22
Electron temperature giving the minimum: 1.35 eV
Rough plasma density: 1.0e+10 cm^-3
Argon ion flux: 1.63e+15 cm^-2 s^-1
Argon ions per surface S per second: 1.41 s^-1
Rough argon pressure: 5.0 mTorr
Rough charge-exchange area: 5.0e-15 cm^2
Charge-exchange free path: 12.4 mm
Rough sheath width, five Debye lengths: 0.64 mm
Sheath collision probability: 0.050
Rough target self-bias: 300 V
Minimum head-on fluorine energy: 7.38 eV
Maximum S recoil from full-bias F ion: 280.4 eV
```
